# Critical disorder for abrupt switching in the mean-field random-field Ising model: test program

```python
"""
Result under test: the mean-field Gaussian random-field Ising model, driven
slowly from saturation without thermal noise, has a macroscopic jump if and
only if the disorder R is below R_c = sqrt(2/pi) * J.

Symbols (fields in MV/cm):
  J  infinite-range coupling       R  standard deviation of random fields
  H  applied minus mean field      m  mean domain state, from -1 to +1
  b  half-width of the intrinsic hysteresis of one domain
  x  (H - b + J m) / R on the rising branch
A domain goes up when H + h + J m > b and down when H + h + J m < -b.
The example is a thin NiO threshold switch with rough, typical parameters.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erfinv

rng = np.random.default_rng(20240)
MV_PER_CM = 1.0e8                      # in V/m

# Example parameters
J = 0.10
b = 0.10
mean_field = 0.50
R_low, R_high = 0.06, 0.10
thickness = 20e-9                      # m
domain_side = 20e-9                    # m
device_side = 1e-6                     # m
temperature = 300.0                    # K
eps_rel = 12.0
attempt_rate = 1e12                    # 1/s
ramp_rate = 1e3                        # MV/cm per s
sigma_on = 10.0                        # S/m
load_ohm = 50.0
kappa = 10.0                           # W/(m K)
breakdown = 3.0                        # MV/cm

R_c = math.sqrt(2 / math.pi) * J


def branch_field(x, R):
    """H - b on the rising branch as a function of x."""
    return R * x - J * math.erf(x / math.sqrt(2))


def jump_data(R):
    """x at the start, H - b at the jump, and x at the landing point."""
    log_ratio = math.log(R_c / R)
    x_start = -math.sqrt(2 * log_ratio)
    field = J * math.erf(math.sqrt(log_ratio)) + R * x_start
    x_end = brentq(lambda x: branch_field(x, R) - field,
                   -x_start, 10.0, xtol=1e-14)
    return x_start, field, x_end


def state(x):
    return math.erf(x / math.sqrt(2))


def avalanches(h, half_width):
    """Explicit rising sweep: start index, size and field of each avalanche."""
    count = len(h)
    h_sorted = np.sort(h)[::-1]
    others = (2 * np.arange(count) - (count - 1)) / count
    needed = half_width - h_sorted - J * others
    record = np.maximum.accumulate(needed)
    is_start = np.ones(count, dtype=bool)
    is_start[1:] = needed[1:] > record[:-1]
    starts = np.flatnonzero(is_start)
    sizes = np.diff(np.append(starts, count))
    return starts, sizes, needed[starts]


# Test: critical disorder from integrals of the Gaussian density
def largest_gain(R):
    def density(h):
        return math.exp(-h * h / (2 * R * R)) / (R * math.sqrt(2 * math.pi))

    step = 1e-3 * R
    gains = []
    for u in np.linspace(-2 * R, 2 * R, 41):
        gained = quad(density, u - step, u + step)[0]
        gains.append(J * 2 * gained / (2 * step))
    return max(gains)


R_c_numeric = brentq(lambda R: largest_gain(R) - 1, 0.3 * J, 2 * J)
assert abs(R_c_numeric / R_c - 1) < 1e-5


# Test: jump field from direct iteration of the mean state from saturation
def runs_away(field, R):
    m = -1.0
    for _ in range(20000):
        new = math.erf((J * m + field) / (math.sqrt(2) * R))
        if new > 0:
            return True
        if abs(new - m) < 1e-14:
            return False
        m = new
    return False


x_start, jump_field, x_end = jump_data(R_low)
low, high = 0.0, J
for _ in range(26):
    middle = 0.5 * (low + high)
    if runs_away(middle, R_low):
        high = middle
    else:
        low = middle
jump_field_iter = 0.5 * (low + high)
assert abs(jump_field_iter - jump_field) < 1e-5 * J

# Test: explicit population of domains, below and above critical disorder
N_big = 2_000_000
m_before, m_after = state(x_start), state(x_end)
starts, sizes, fields = avalanches(rng.normal(0, R_low, N_big), b)
top = np.argmax(sizes)
sim_jump_low = 2 * sizes[top] / N_big
sim_field_low = fields[top]
assert abs(sim_jump_low - (m_after - m_before)) < 0.05
assert abs(sim_field_low - (b + jump_field)) < 5e-4

starts, sizes, fields = avalanches(rng.normal(0, R_high, N_big), b)
sim_jump_high = 2 * sizes.max() / N_big
assert sim_jump_high < 0.005
near_centre = np.abs(2 * starts / N_big - 1) < 0.05
mean_size_sim = sizes[near_centre].mean()
gain_high = R_c / R_high
mean_size = 1 / (1 - gain_high)
assert abs(mean_size_sim / mean_size - 1) < 0.08   # sampling noise

close_jumps = []
for ratio in (0.95, 1.05):
    sizes = avalanches(rng.normal(0, ratio * R_c, N_big), b)[1]
    close_jumps.append(2 * sizes.max() / N_big)
xs, _, xe = jump_data(0.95 * R_c)
close_theory = state(xe) - state(xs)
assert abs(close_jumps[0] - close_theory) < 0.1
assert close_jumps[1] < 0.08


# Test: both branches, from the two-threshold rule applied to every domain
def settle(h, field, half_width, start):
    s = np.full(len(h), start, dtype=np.int8)
    for _ in range(2000):
        local = field + h + J * s.mean()
        new = s.copy()
        new[local > half_width] = 1
        new[local < -half_width] = -1
        if np.array_equal(new, s):
            return float(s.mean())
        s = new
    raise RuntimeError("domains did not settle")


unit_h = rng.normal(0, 1, 400_000)
for field in (0.0, 0.03):
    rising = settle(R_high * unit_h, field, 0.0, -1)
    falling = settle(R_high * unit_h, field, 0.0, 1)
    assert abs(rising - falling) < 0.01
assert abs(settle(R_high * unit_h, b, b, -1)) < 0.05
assert abs(settle(R_high * unit_h, -b, b, 1)) < 0.05
remanent = brentq(
    lambda m: m - math.erf(J * m / (math.sqrt(2) * R_low)), 0.3, 1.0)
assert abs(settle(R_low * unit_h, 0.0, 0.0, -1) + remanent) < 0.02
assert abs(settle(R_low * unit_h, 0.0, 0.0, 1) - remanent) < 0.02

# Test: laws close to the critical disorder, against the full equation
for r in (1e-2, 1e-3):
    xs, field, xe = jump_data(R_c * (1 - r))
    jump_law = 6 * math.sqrt(r / math.pi)
    field_law = 2 * math.sqrt(2) / 3 * R_c * r**1.5
    assert abs((state(xe) - state(xs)) / jump_law - 1) < 3 * r
    assert abs(field / field_law - 1) < 3 * r


def smooth_state(field, R):
    return brentq(
        lambda m: m - math.erf((J * m + field) / (math.sqrt(2) * R)),
        -1.0, 1.0, xtol=1e-14)


small = 1e-6 * J
cube_law = math.sqrt(2 / math.pi) * (6 * small / R_c) ** (1 / 3)
assert abs(smooth_state(small, R_c) / cube_law - 1) < 2e-3
slope = math.sqrt(2 / math.pi) / (R_high - R_c)
dH = 1e-5
slope_fd = (smooth_state(dH, R_high) - smooth_state(-dH, R_high)) / (2 * dH)
assert abs(slope_fd / slope - 1) < 1e-4
x_90 = math.sqrt(2) * erfinv(0.8)
width_10_90 = 2 * branch_field(x_90, R_high)
check_width = smooth_state(width_10_90 / 2, R_high)
assert abs(check_width - 0.8) < 1e-8

# Neglected effect: finite number of domains
side = round(device_side / domain_side)
N_device = side * side


def device_jumps(R, samples=400):
    values = [2 * avalanches(rng.normal(0, R, N_device), b)[1].max()
              / N_device for _ in range(samples)]
    return np.mean(values), np.std(values)


dev_low = device_jumps(R_low)
dev_high = device_jumps(R_high)


# Neglected effect: finite range, same total coupling on a periodic lattice
def lattice_jump(reach, R):
    neighbours = (2 * reach + 1) ** 2 - 1
    kick = 2 * J / neighbours
    local = rng.normal(0, R, (side, side)) - J
    offsets = np.arange(-reach, reach + 1)
    field, size, largest = -np.inf, 0, 0
    for _ in range(side * side):
        i, j = divmod(int(local.argmax()), side)
        needed = b - local[i, j]
        if needed > field:
            field, size = needed, 0
        size += 1
        largest = max(largest, size)
        local[i, j] = -np.inf
        rows = (i + offsets) % side
        cols = (j + offsets) % side
        local[rows[:, None], cols] += kick
    return 2 * largest / side**2


range_jumps = {reach: np.mean([lattice_jump(reach, R_low)
                               for _ in range(12)])
               for reach in (1, 3, 10)}
assert range_jumps[1] < dev_low[0]

# Neglected effect: thermal activation over a barrier linear in field
moment = const.epsilon_0 * eps_rel * mean_field * MV_PER_CM * domain_side**3
thermal_field = const.k * temperature / moment / MV_PER_CM
log_attempts = math.log(attempt_rate * thermal_field / ramp_rate)
gap = np.linspace(thermal_field * (log_attempts + 30),
                  thermal_field * (log_attempts - 5), 40001)
time = (gap[0] - gap) / ramp_rate
hazard = cumulative_trapezoid(
    attempt_rate * np.exp(-gap / thermal_field), time, initial=0)
weight = -np.diff(np.exp(-hazard))
mid_gap = 0.5 * (gap[1:] + gap[:-1])
thermal_shift = np.sum(weight * mid_gap) / weight.sum()
thermal_spread = math.sqrt(
    np.sum(weight * (mid_gap - thermal_shift) ** 2) / weight.sum())
shift_law = thermal_field * (log_attempts + np.euler_gamma)
spread_law = thermal_field * math.pi / math.sqrt(6)
assert abs(thermal_shift / shift_law - 1) < 1e-3
assert abs(thermal_spread / spread_law - 1) < 1e-3

# Neglected effect: load resistance, which lowers the film field as m grows
load_ratio = load_ohm * sigma_on * device_side**2 / thickness
J_loss = mean_field * (load_ratio / 2) / (1 + load_ratio / 2)
source_voltage = mean_field * MV_PER_CM * thickness * (1 + load_ratio / 2)


def film_field(m):
    def voltage_error(E):
        current = (sigma_on * E * MV_PER_CM * device_side**2 * (1 + m) / 2)
        return E * MV_PER_CM * thickness + load_ohm * current - source_voltage
    return brentq(voltage_error, 0.0, 2.0, xtol=1e-14)


J_loss_fd = -(film_field(1e-3) - film_field(-1e-3)) / 2e-3
assert abs(J_loss_fd / J_loss - 1) < 1e-5
R_c_load = math.sqrt(2 / math.pi) * (J - J_loss)

# Neglected effect: Joule heating between two heat-sinking electrodes
power = sigma_on * (mean_field * MV_PER_CM) ** 2
heating = power * thickness**2 / (8 * kappa)
points = 99
spacing = thickness / (points + 1)
laplace = (2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1))
profile = np.linalg.solve(
    laplace, np.full(points, power * spacing**2 / kappa))
assert abs(profile.max() / heating - 1) < 1e-8

# Neglected effect: margin to breakdown when 99.9 % of domains are up
x_full = math.sqrt(2) * erfinv(0.998)
full_field = mean_field + b + branch_field(x_full, R_high)

to_volt = MV_PER_CM * thickness
print(f"coupling J = {J:.3f} MV/cm")
print(f"domain half-width b = {b:.3f} MV/cm")
print(f"mean switching field = {mean_field:.3f} MV/cm")
print(f"film thickness = {thickness*1e9:.0f} nm")
print(f"domain side = {domain_side*1e9:.0f} nm")
print(f"device side = {device_side*1e9:.0f} nm")
print(f"critical disorder, formula = {R_c:.6f} MV/cm")
print(f"critical disorder, integrals = {R_c_numeric:.6f} MV/cm")
print(f"critical disorder as voltage = {R_c*to_volt:.4f} V")
print(f"R_c/J = {R_c/J:.6f}")
print(f"low disorder R = {R_low:.3f} MV/cm, R/R_c = {R_low/R_c:.4f}")
print(f"  x at jump start = {x_start:.4f}, at landing = {x_end:.4f}")
print(f"  m before = {m_before:.4f}, after = {m_after:.4f}")
print(f"  jump in m, theory = {m_after-m_before:.4f}")
print(f"  jump in m, 2e6 domains = {sim_jump_low:.4f}")
print(f"  H_j - b, formula = {jump_field:.6f} MV/cm")
print(f"  H_j - b, iteration = {jump_field_iter:.6f} MV/cm")
print(f"  H_j, 2e6 domains = {sim_field_low:.5f} MV/cm")
print(f"  applied field at up jump = {mean_field+b+jump_field:.4f} MV/cm")
print(f"  applied field at down jump = {mean_field-b-jump_field:.4f} MV/cm")
print(f"  loop width = {2*(b+jump_field):.4f} MV/cm")
print(f"  m at H=0 for b=0: -/+ {remanent:.4f}")
print(f"high disorder R = {R_high:.3f} MV/cm, R/R_c = {R_high/R_c:.4f}")
print(f"  flips triggered per flip at m=0 = {gain_high:.4f}")
print(f"  mean avalanche at m=0, theory = {mean_size:.3f} domains")
print(f"  mean avalanche at m=0, simulated = {mean_size_sim:.3f} domains")
print(f"  largest jump in m, 2e6 domains = {sim_jump_high:.6f}")
print(f"  slope dm/dH at m=0 = {slope:.2f} per MV/cm")
print(f"  10-90 % switching width = {width_10_90:.4f} MV/cm")
print(f"  loop width at m=0 = {2*b:.4f} MV/cm")
print(f"R=0.95 R_c: jump theory {close_theory:.4f}, sim {close_jumps[0]:.4f}")
print(f"R=1.05 R_c: largest simulated jump {close_jumps[1]:.4f}")
print(f"domains in device = {N_device}")
print(f"  jump at low R = {dev_low[0]:.3f}, spread {dev_low[1]:.3f}")
print(f"  jump at high R = {dev_high[0]:.3f}, spread {dev_high[1]:.3f}")
for reach, value in range_jumps.items():
    print(f"  low R, {(2*reach+1)**2-1} neighbours: jump in m = {value:.3f}")
print(f"temperature = {temperature:.0f} K, rel. permittivity = {eps_rel:.0f}")
print(f"attempt rate = {attempt_rate:.0e} 1/s")
print(f"ramp rate = {ramp_rate:.0f} MV/cm per s")
print(f"thermal field scale = {thermal_field:.6f} MV/cm")
print(f"thermal threshold lowering, isolated domain = {thermal_shift:.5f} MV/cm")
print(f"thermal threshold spread = {thermal_spread:.5f} MV/cm")
print(f"on conductivity = {sigma_on:.0f} S/m, load = {load_ohm:.0f} ohm")
print(f"coupling lost to load at mean switching field = {J_loss:.5f} MV/cm")
print(f"critical disorder with load at mean switching field = {R_c_load:.5f} MV/cm")
print(f"thermal conductivity = {kappa:.0f} W/(m K)")
print(f"peak Joule heating at mean switching field = {heating:.4f} K")
print(f"field for 99.9 % up at high R = {full_field:.4f} MV/cm")
print(f"assumed rough breakdown field = {breakdown:.1f} MV/cm")
print(f"fraction of breakdown field = {full_field/breakdown:.3f}")
print("no test failed")
```

It prints:

```
coupling J = 0.100 MV/cm
domain half-width b = 0.100 MV/cm
mean switching field = 0.500 MV/cm
film thickness = 20 nm
domain side = 20 nm
device side = 1000 nm
critical disorder, formula = 0.079788 MV/cm
critical disorder, integrals = 0.079788 MV/cm
critical disorder as voltage = 0.1596 V
R_c/J = 0.797885
low disorder R = 0.060 MV/cm, R/R_c = 0.7520
  x at jump start = -0.7550, at landing = 1.6696
  m before = -0.5498, after = 0.9050
  jump in m, theory = 1.4548
  jump in m, 2e6 domains = 1.4486
  H_j - b, formula = 0.009675 MV/cm
  H_j - b, iteration = 0.009675 MV/cm
  H_j, 2e6 domains = 0.10969 MV/cm
  applied field at up jump = 0.6097 MV/cm
  applied field at down jump = 0.3903 MV/cm
  loop width = 0.2194 MV/cm
  m at H=0 for b=0: -/+ 0.8370
high disorder R = 0.100 MV/cm, R/R_c = 1.2533
  flips triggered per flip at m=0 = 0.7979
  mean avalanche at m=0, theory = 4.948 domains
  mean avalanche at m=0, simulated = 5.035 domains
  largest jump in m, 2e6 domains = 0.000216
  slope dm/dH at m=0 = 39.48 per MV/cm
  10-90 % switching width = 0.0963 MV/cm
  loop width at m=0 = 0.2000 MV/cm
R=0.95 R_c: jump theory 0.7361, sim 0.7308
R=1.05 R_c: largest simulated jump 0.0032
domains in device = 2500
  jump at low R = 1.461, spread 0.063
  jump at high R = 0.056, spread 0.019
  low R, 8 neighbours: jump in m = 0.058
  low R, 48 neighbours: jump in m = 0.663
  low R, 440 neighbours: jump in m = 1.477
temperature = 300 K, rel. permittivity = 12
attempt rate = 1e+12 1/s
ramp rate = 1000 MV/cm per s
thermal field scale = 0.000975 MV/cm
thermal threshold lowering, isolated domain = 0.01400 MV/cm
thermal threshold spread = 0.00125 MV/cm
on conductivity = 10 S/m, load = 50 ohm
coupling lost to load at mean switching field = 0.00617 MV/cm
critical disorder with load at mean switching field = 0.07486 MV/cm
thermal conductivity = 10 W/(m K)
peak Joule heating at mean switching field = 0.1250 K
field for 99.9 % up at high R = 0.8092 MV/cm
assumed rough breakdown field = 3.0 MV/cm
fraction of breakdown field = 0.270
no test failed
```
